# Gating a Silicon Potential Built on a Fixed Repulsion Before Cascades

Two fits of a silicon potential contain the same screened nuclear repulsion. One learns from thermal structures alone; its largest error in the dimer energy between 2.05 and 4 bohr is 0.587 hartree. The other also sees 14 crystals with one close pair and 100 dimer distances; its largest error there is 0.0024 hartree, about 245 times smaller. Why does a built-in repulsion not protect the first fit?

## Two atoms and two coefficients

Let \(V_{\rm ref}\) be the reference dimer energy and \(V_{\rm rep}\) the fixed repulsion. What remains to be learned is
\[
y(r)=V_{\rm ref}(r)-V_{\rm rep}(r).
\]
Represent \(y\) by \(c_1p(r)+c_2q(r)\), where \(p\) is nonzero only near the bond length \(r_b\), and \(q\) only at a shorter distance \(r_g\), in the gap between bonding and nuclear repulsion. With one datum at \(r_b\) and a small penalty \(\alpha^2\) on large coefficients, minimize
\[
J=(c_1p-y_b)^2+\alpha^2(c_1^2+c_2^2).
\]
Setting both derivatives to zero gives
\[
p(c_1p-y_b)+\alpha^2c_1=0,\qquad \alpha^2c_2=0,
\]
so \(c_1=py_b/(p^2+\alpha^2)\) and \(c_2=0\). The bond is fitted, but the error at \(r_g\) is the whole residual, \(-y_g\).

Now add a datum at \(r_g\) with weight \(w\), hence a term \(w^2(c_2q-y_g)^2\). Then
\[
c_2=\frac{w^2qy_g}{w^2q^2+\alpha^2},\qquad
qc_2-y_g=-\frac{\alpha^2y_g}{w^2q^2+\alpha^2}.
\]
The error is now small when \(\alpha\ll w|q|\). A baseline fixes the energy only where nothing is learned on top of it. In the real fit each learned function extends over both regions. Coefficients chosen to fit the thermal data then also produce an energy at shorter distances, which these data do not reach. The gap error can therefore exceed the residual: here it is 0.587 hartree, while the residual between 2.05 and 4 bohr is at most 0.092 hartree. The size of this error depends strongly on the thermal sample, so neither 0.587 hartree nor the factor 245 is a general value.

## The repulsion and the reference

Hartree atomic units are used, with temperature in kelvin. The ZBL repulsion between nuclei of charge \(Z=14\) is
\[
V_Z(r)=\frac{Z^2}{r}\Phi(r/a),\qquad a=\frac{0.88534}{2Z^{0.23}},
\]
\[
\Phi(x)=0.18175e^{-3.1998x}+0.50986e^{-0.94229x}+0.28022e^{-0.4029x}+0.02817e^{-0.20162x}.
\]
At 2 bohr the bare repulsion is \(196/2=98\) hartree and the screened one 1.5122 hartree: the electrons leave about 1.5% of it.

Let \(s(r;r_1,r_2)=1-10t^3+15t^4-6t^5\), with \(t=(r-r_1)/(r_2-r_1)\) held between 0 and 1. It falls from one to zero with two continuous derivatives. The baseline is \(V_{\rm rep}=s(r;2,4)V_Z\).

The reference is the Stillinger-Weber potential with its published silicon parameters. With \(x=r/\sigma\), its pair energy is \(A\epsilon(Bx^{-4}-1)e^{1/(x-1.8)}\), and each angle \(\theta\) at an atom costs \(\lambda\epsilon\,g(r)g(r')(\cos\theta+1/3)^2\), with \(g=e^{1.2/(x-1.8)}\); both vanish beyond \(x=1.8\). Between 2 and 3.6 bohr the pair energy is blended into ZBL with \(s(r;2,3.6)\), and \(g\) is multiplied by \(1-s\). This reference is neither experiment nor an electronic-structure calculation. Every error below is relative to it.

## A third atom

An atom with two neighbours, in unit directions \(\mathbf u_1,\mathbf u_2\), shows how angles enter without a list of triplets. Take one radial function \(R\), write \(R_j=R(r_j)\), and form \(\mathbf A=R_1\mathbf u_1+R_2\mathbf u_2\). Then
\[
\mathbf A\cdot\mathbf A-(R_1^2+R_2^2)=2R_1R_2\cos\theta .
\]
The subtracted self term is a pair energy in disguise. Without it, the dimer would depend on the three-body coefficients. Replacing \(\mathbf u\) by 1 or by the tensor \(\mathbf u\mathbf u\) gives the powers 0 and 2, because \((\mathbf u_1\mathbf u_1):(\mathbf u_2\mathbf u_2)=\cos^2\theta\).

For many neighbours and several radial functions, let \(T^0=1\), \(T^1=\mathbf u\), \(T^2=\mathbf u\mathbf u\), and \(A^p_{in}=\sum_jR_n(r_{ij})T^p_{ij}\). The model energy is
\[
E=\sum_{i<j}\Big[V_{\rm rep}+\sum_kc_k\phi_k\Big]_{r_{ij}}
+\sum_{i,p,n,m}C^p_{nm}\Big[A^p_{in}\cdot A^p_{im}-\sum_jR_nR_m\Big],
\]
with \(C^p_{nm}=C^p_{mn}\). The learned functions are
\[
\phi_k=64z^3(1-z)^3T_k(2z-1),\qquad z=\frac{r-2}{7.2-2},
\]
and zero outside \(0<z<1\); here \(T_k\) is a Chebyshev polynomial. The cubic factors make the function and two derivatives vanish at both ends. A pair closer than 2 bohr therefore feels exactly ZBL as a dimer. In a crystal that pair also drops out of all learned angular terms, while both atoms still interact with their other neighbours.

There are 16 pair functions, and the first six serve as \(R_n\). Six functions form \(6\cdot7/2=21\) symmetric products, so the number of coefficients is \(16+3\cdot21=79\).

## Forces and the general fit

Let \(\mathbf d_{ij}=\mathbf r_j-\mathbf r_i=r\mathbf u\), and let \(\mathbf G_{ij}\) be the derivative of \(E\) with respect to this directed edge, each pair energy being shared equally between its two edges. Moving atom \(i\) changes \(\mathbf d_{ij}\) by the opposite amount and \(\mathbf d_{ji}\) by the same amount, so
\[
\mathbf F_i=-\frac{\partial E}{\partial\mathbf r_i}=\sum_j(\mathbf G_{ij}-\mathbf G_{ji}).
\]
Define \(H^p_n=2\sum_mC^p_{nm}A^p_{im}\), the derivative of the three-body energy with respect to \(A^p_{in}\). Stretching an edge changes \(R_n\); turning it changes \(\mathbf u\), with \(\partial\mathbf u/\partial\mathbf d=(1-\mathbf u\mathbf u)/r\). The chain rule gives
\[
\begin{aligned}
\mathbf G={}&\mathbf u\Big[\tfrac12V'+\sum_nR_n'(H^0_n+H^1_n\cdot\mathbf u+\mathbf u\cdot H^2_n\mathbf u)-2\sum_{p,n,m}C^p_{nm}R_nR_m'\Big]\\
&+\frac{1-\mathbf u\mathbf u}{r}\sum_nR_n(H^1_n+2H^2_n\mathbf u),
\end{aligned}
\]
where \(V\) is the whole pair energy. Under uniform scaling every \(\mathbf d\) grows in proportion, hence \(dE/d\ln L=\sum\mathbf G\cdot\mathbf d\) for cell edge \(L\), and the pressure is \((2K-\sum\mathbf G\cdot\mathbf d)/(3L^3)\), with \(K\) the kinetic energy. Finite differences of the trained energy confirm forces and virial, and an explicit sum over triplets confirms the reference energy.

The energy is linear in the coefficients, and so are the forces. Put the weighted features into a matrix \(X\) and the weighted residual energies and forces into \(\mathbf y\). With \(D\) the diagonal matrix of the column norms of \(X\), minimize \(|X\mathbf c-\mathbf y|^2+\alpha^2|D\mathbf c|^2\). A zero gradient means
\[
(X^TX+\alpha^2D^2)\mathbf c=X^T\mathbf y,\qquad \alpha=10^{-6},
\]
which reduces to the two-coefficient calculation when \(D\) is the unit matrix. Here \(D\) makes the penalty independent of the scale chosen for each learned function. Thermal rows have weight 1, short-range rows 0.3. Each of the 64 crystal or liquid structures has 64 atoms and supplies 192 force components and one energy; each dimer distance supplies an energy and a slope. The count is \(64\cdot193+2\cdot100=12552\) rows.

On unseen thermal structures the root-mean-square force error is \(2.64\times10^{-4}\) hartree/bohr, 1.0% of the root-mean-square force. On unseen close encounters it is 0.6%. The reference has three-body order, as the model has, so these figures do not predict the accuracy for quantum-mechanical training data.

## First gate: dimer scattering

For a moving atom striking an equal atom at rest, the centre-of-mass energy is \(E=E_{\rm lab}/2\) and the reduced mass is \(\mu=M/2\). With impact parameter \(b\), the angular momentum is \(\ell=b\sqrt{2\mu E}\), and the radial momentum is
\[
p_r=\sqrt{2\mu(E-V)-\ell^2/r^2}=\sqrt{2\mu E}\,\sqrt f,\qquad f=1-\frac VE-\frac{b^2}{r^2}.
\]
The polar angle advances by \(\ell\,dr/(r^2p_r)\) on each leg. A free path turns the position vector by \(\pi\), so the deflection is
\[
\theta=\pi-2\int_{r_m}^{\infty}\frac{b\,dr}{r^2\sqrt f},
\]
where \(r_m\) is the outermost zero of \(f\).

To see what a potential error \(\delta V\) does, note that \(\partial p_r/\partial\ell=-\ell/(r^2p_r)\). Hence \(\theta=\pi+2\,\partial_\ell\int p_r\,dr\), with a large fixed upper limit; the moving lower limit adds nothing because \(p_r(r_m)=0\). To first order
\[
\delta\int p_r\,dr=-\int\frac{\mu\,\delta V}{p_r}dr=-\frac12\int\delta V\,dt,
\]
since \(dt=\mu\,dr/p_r\) and the time integral covers both legs. Therefore
\[
\delta\theta=-\frac{\partial}{\partial\ell}\int\delta V\,dt
=-\frac1{2E}\frac{d}{db}\left[2\int_{r_m}^{\infty}\frac{\delta V\,dr}{\sqrt f}\right].
\]
The prefactor is the product of \(\sqrt{\mu/(2E)}\) from \(dt\) and \(1/\sqrt{2\mu E}\) from \(d\ell\). What matters is how the accumulated error changes with \(b\). Errors of opposite sign along a path can cancel in the integral.

At \(E_{\rm lab}=4\) hartree (109 eV), a head-on pair reaches 1.857 bohr, just inside the pure ZBL region, after crossing the whole gap. The largest angular error among the six impact parameters is at \(b=3\) bohr: \(0.30821-0.30955=-0.00134\) rad, or 0.4% of the angle. The first-order formula gives \(-0.00133\) rad. A directly integrated trajectory at \(b=1.5\) bohr gives 1.2395 rad, as does the quadrature.

At 40 hartree the same \(b=3\) error is \(-0.00022\) rad, six times smaller and not ten. The factor \(1/E\) would act alone if the path stayed the same, but the slower atom is turned further out and samples other distances.

A cascade distributes energy, so the angle should be translated. In the centre-of-mass frame the target has speed \(v/2\), and back in the laboratory its velocity is \((v/2)(\mathbf n-\mathbf n')\), where \(\mathbf n\) and \(\mathbf n'\) are the projectile's directions before and after in the centre-of-mass frame. Its energy is
\[
\frac M2\frac{v^2}{4}(2-2\cos\theta)=E_{\rm lab}\sin^2\frac\theta2 .
\]
At 4 hartree the largest error in this transfer among the six impact parameters is 0.0018 hartree, under 0.05% of the projectile's energy. A finer scan, extended beyond 3 bohr, is needed to find the largest error over all paths. The gate demanded angular errors below 0.03 rad. It says nothing about ZBL's own accuracy, which reference and model share.

## Second gate: defects

Each potential uses its own lattice constant: 10.2630 bohr for the reference and 10.2615 for the model. A defect cell with \(N_d\) atoms has formation energy \(E_f=E_d-N_de\), where \(e\) is the crystal energy per atom. Atoms relax in a fixed cell, and no defect cell enters the training.

The reference vacancy can be done by hand. Each atom has four bonds of energy \(-\epsilon\), shared by two atoms, so \(e=-2\epsilon\). All angles are tetrahedral and cost nothing. Removing one atom from 64 breaks four bonds:
\[
E_f=(-128\epsilon+4\epsilon)-63(-2\epsilon)=2\epsilon=-e=0.15937\ \text{hartree}.
\]
Minimization from small random displacements gives the same value, 0.15937 hartree (4.337 eV). The remaining bonds sit at their pair minimum, the remaining angles cost nothing, and second neighbours, at \(10.263/\sqrt2=7.257\) bohr, lie beyond the cutoff. The unrelaxed vacancy is thus a local minimum, but not the lowest one. A state near 2.8 eV, with the four neighbours relaxed towards the empty site, is known for the Stillinger-Weber potential. A barrier separates it from the unrelaxed state: neighbours first moved inward by 0.5 bohr can return to 4.44 bohr, so larger starting displacements must be tried. For the unrelaxed state the model gives 0.15921 hartree (4.332 eV). The gate did not compare the lower state, so vacancy relaxation remains untested.

The interstitial tests different surroundings: it adds neighbours and unfavourable angles. Before relaxation the extra atom has four neighbours at the bond length, \(10.263\sqrt3/4=4.444\) bohr, and six at \(10.263/2=5.13\) bohr, a distance absent from the perfect crystal. It stays at the tetrahedral site to about 0.001 bohr and costs 0.19069 hartree (5.189 eV) in the reference and 0.19077 hartree (5.191 eV) in the model. Both differences are far below the allowed 0.2 eV. The tetrahedral interstitial is not the lowest one either: if one crystal atom is replaced by two, separated along [110], minimization in the same cell can reach about 4.6 eV in the reference. The gate did not compare this state. The interstitial energy still depends on the cell size: in a 216-site cell the reference gives about 5.00 eV for the tetrahedral and 4.47 eV for the split interstitial, lower by about 0.19 and 0.15 eV. The 64-atom value serves to compare the potentials and is not an isolated-defect energy.

## Third gate: melting

A short run does not give a reliable absolute melting temperature \(T_m\), but it can estimate how far the model shifts it. At fixed pressure the reference chemical potentials satisfy, near \(T_m\),
\[
\mu_l-\mu_s\simeq-\Delta s\,(T-T_m),\qquad \Delta s=\Delta h/T_m,
\]
where \(\Delta s\) and \(\Delta h\) are the entropy and enthalpy of melting per atom. The model adds \(\delta\mu_l-\delta\mu_s\). Setting the new sum to zero at \(T_m+\delta T_m\) gives
\[
\frac{\delta T_m}{T_m}=\frac{\delta\mu_l-\delta\mu_s}{\Delta h}.
\]
As a check by hand, multiply all potential energies by \(1+\eta\) at zero pressure. Then \(\delta\mu=\eta u\) in each phase, with \(u\) the potential energy per atom. Kinetic energies cancel in \(\Delta h\), so \(\Delta h=\Delta u\) and \(T_m\) rises by the fraction \(\eta\), as a change of energy unit requires. A two-phase model solved by quadrature tests a less trivial change: the formula gives the slope 1.71863, the direct root search 1.71864.

To find \(\delta\mu\), let \(U_\lambda=U_{\rm ref}+\lambda(U_{\rm ML}-U_{\rm ref})\). Differentiating \(F=-k_BT\ln\int e^{-U_\lambda/k_BT}\) gives \(dF/d\lambda=\langle U_{\rm ML}-U_{\rm ref}\rangle_\lambda\). The change of \(F\) at fixed volume equals that of the Gibbs energy at fixed pressure to first order, because \(F+PV\) is stationary in \(V\). Averaging the results of reference runs (\(\lambda=0\)) and model runs (\(\lambda=1\)) is the trapezoid rule for the integral over \(\lambda\).

At 1700 K, a chosen temperature and not a computed \(T_m\), the potential energies of liquid and crystal differ by \(0.0126\pm0.0004\) hartree/atom. The reference runs give
\[
\frac{(-8.84+9.25)\times10^{-7}}{0.01264}\approx3\times10^{-6},
\]
and the model runs \(3\times10^{-5}\). The mean relative shift is \((2\pm6)\times10^{-5}\), zero within its sampling error, while the gate allowed 0.05.

One number limits this result. The crystal's mean pressure is near zero, but the liquid's is \(-5.7\times10^{-5}\) atomic units, about \(-1.7\) GPa, in a short run for which no sampling error of the pressure was computed. The phases were therefore not shown to be at a common pressure. At zero pressure the term \(PV\) vanishes, and \(\Delta h\) is the difference of the potential energies at the two zero-pressure volumes. The value 0.0126 hartree, which the output prints as the latent heat, approximates it only if the liquid's energy changes little between the sampled volume and its zero-pressure volume. That change was not computed. A cell size fixed before the liquid had settled is a possible cause, but it was not tested. Halving \(\Delta h\) would leave the estimated shift far below 0.05; a changed numerator at the proper liquid volume has not been excluded. The gate shows close agreement in the sampled states. A claim about zero-pressure melting needs the liquid repeated at its equilibrium volume.

## The procedure in general

1. Fix the repulsion, and make every learned function vanish smoothly at an inner radius.
2. Fit energies and forces minus the repulsion, with data that cover the gap outside that radius.
3. Compare scattering angles for paths whose turning points lie in the gap and at shorter distances.
4. Compare relaxed defects, including one with extra neighbours, each at the potential's own lattice constant. To find lower minima, start the vacancy also with its neighbours moved inward by several amounts, and the interstitial also as a split pair.
5. Sample both phases at a common pressure, with reference and model, and compute the melting shift.
6. Start cascades after all gates hold, and return to the data if one fails.

The numerical output lists the individual values. Here the set limits were met, but the lower vacancy and interstitial states and melting at a common pressure must still be compared before production cascades. Passing the gates is not sufficient: a cascade also needs a time step suited to fast atoms, a treatment of electronic stopping, a cell large enough for the damage, and a watch for local structures outside the training data.

## Computed results

```
training structures: thermal 50, close 14, dimer 100
coefficients 79, fit rows 12552
switch radii: inner 2.0, reference 3.6, baseline 4.0 bohr
learned cutoff 7.2 bohr; ZBL at 2 bohr 1.5122 hartree
unseen thermal force error 2.64e-04 of rms 2.74e-02 hartree/bohr
unseen close force error 5.83e-04 of rms 9.38e-02 hartree/bohr
largest dimer error 2.05-4 bohr, full fit 2.40e-03 hartree
same, no short-range data 5.87e-01 hartree
E_lab 4 hartree = 108.8 eV; head-on approach 1.8567 bohr
  b 0.5 bohr: theta ref 2.44275, model 2.44273 rad
  b 1.0 bohr: theta ref 1.79392, model 1.79384 rad
  b 1.5 bohr: theta ref 1.23883, model 1.23951 rad
  b 2.0 bohr: theta ref 0.83086, model 0.82962 rad
  b 2.5 bohr: theta ref 0.54906, model 0.54915 rad
  b 3.0 bohr: theta ref 0.30955, model 0.30821 rad
E_lab 40 hartree = 1088.5 eV; head-on approach 0.8962 bohr
  b 0.5 bohr: theta ref 1.69210, model 1.69210 rad
  b 1.0 bohr: theta ref 0.78489, model 0.78488 rad
  b 1.5 bohr: theta ref 0.34846, model 0.34846 rad
  b 2.0 bohr: theta ref 0.15720, model 0.15716 rad
  b 2.5 bohr: theta ref 0.08134, model 0.08111 rad
  b 3.0 bohr: theta ref 0.04210, model 0.04188 rad
largest transfer error at 4 hartree 1.83e-03 hartree
largest angle error: b 3.0 bohr, actual -1.340e-03, first order -1.334e-03 rad
trajectory angle, b 1.5 bohr, 4 hartree: 1.23951 rad
lattice constant ref 10.2630, model 10.2615 bohr
crystal energy ref -0.159367, model -0.159367 hartree/atom
vacancy ref 0.15937, model 0.15921 hartree
  = ref 4.337, model 4.332 eV
interstitial ref 0.19069, model 0.19077 hartree
  = ref 5.189, model 5.191 eV
interstitial moved from tetrahedral site 0.001 bohr
toy melting slope: formula 1.71863, direct 1.71864 (model units)
sampling temperature 1700 K, time step 80 a.u.
cell edge: crystal 20.634, liquid 20.237 bohr
mean pressure: crystal 1.6e-06, liquid -5.7e-05 a.u.
square displacement: crystal 0.56, liquid 14.13 bohr^2
latent heat 0.01264 +- 0.00038 hartree/atom
model-ref energy, ref runs: crystal -9.25e-07, liquid -8.84e-07 hartree/atom
model-ref energy, model runs: crystal -1.21e-06, liquid -8.14e-07 hartree/atom
relative melting shift: ref runs 0.00000, model runs 0.00003
mean shift 0.00002 +- 0.00006, = 0.0 K at 1700 K
```
